**Burst sizes in parallel fuses: the 5/2 law**

For $N$ fuses sharing a slowly rising current equally, the number $D$ of stable bursts of size $\Delta$ accumulated up to failure follows $D/N\to C\Delta^{-5/2}$, with $C=x_cp_c^2/[\sqrt{2\pi}(2p_c+x_cp_c')]$. Here $p$ and $P$ are the density and distribution function of the threshold current $x$, and $x_c$ is the point where $a=xp/(1-P)$ reaches 1; the subscript $c$ marks values there. The program asserts that records of the load curve reproduce the cascade burnt generation by generation, and it checks the rotation lemma by enumeration and the start and size probabilities by propagating arrival counts. It also asserts the prefactor for Weibull, uniform and lognormal thresholds, the first correction, the sum rule and the change to exponent 3/2 when recording starts late. Simulated banks of two million fuses give a fitted exponent of 2.50, with equal fuses and with a 10% spread of conductance. The largest stable burst grows with exponent 0.67, against the predicted 2/3. In the example bank of 2000 fuses, bursts of 8 to 63 fuses are more frequent than the infinite-$N$ integral predicts.

## Verification by program

```python
"""Parallel fuses with equal current sharing, driven by a slowly rising current.
Result under test: bursts accumulated up to failure obey
    D(s)/N -> C s**(-5/2),  C = xc pc**2 / (sqrt(2 pi) (2 pc + xc pc')),
s = burst size, N = number of fuses, x = threshold current of a fuse,
p, P = density and distribution function of x, a = x p/(1-P), a(xc) = 1.
The final macroscopic burst is excluded.  Simulations use x in units of the
Weibull scale; k is the Weibull modulus.  The example is a bank of thin-film
aluminium fuse links with rough, round parameters.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, zeta
from scipy.stats import norm, poisson

rng = np.random.default_rng(20417)
k = 4.0
xc = k ** (-1 / k)
survive_c = np.exp(-1 / k)
C = survive_c / (k * np.sqrt(2 * np.pi))
nodes, weights = np.polynomial.legendre.leggauss(400)


def weibull_pdf(x):
    return k * x ** (k - 1) * np.exp(-x ** k)


def weibull_sf(x):
    return np.exp(-x ** k)


def burst_integral(sizes, pdf, sf, upper, lower=0.0):
    """Accumulated burst density D/N by Gauss-Legendre quadrature over x."""
    x = lower + (upper - lower) * (nodes + 1) / 2
    w = weights * (upper - lower) / 2
    a = x * pdf(x) / sf(x)
    s = np.atleast_1d(np.asarray(sizes, float))[:, None]
    log_prob = (s - 1) * np.log(a * s) - a * s - gammaln(s + 1)
    return np.exp(log_prob) @ (w * pdf(x) * (1 - a))


def find_bursts(load):
    """Stable burst sizes and indices of burst starts (records of the load)."""
    top = np.maximum.accumulate(load)
    starts = np.concatenate(([0], np.flatnonzero(load[1:] > top[:-1]) + 1))
    return np.diff(starts), starts


def load_curve(x_sorted):
    n = len(x_sorted)
    return x_sorted * (n - np.arange(n))


def cascade(x_sorted):
    """Burn fuses generation by generation at fixed total current."""
    n, burnt, out = len(x_sorted), 0, []
    while burnt < n:
        start = burnt
        current = x_sorted[burnt] * (n - burnt)
        burnt += 1
        while burnt < n:
            new = np.searchsorted(x_sorted, current / (n - burnt), side="right")
            if new <= burnt:
                break
            burnt = int(new)
        out.append(burnt - start)
    return np.array(out)


def fit_exponent(sizes, low=20, high=400):
    """Maximum-likelihood exponent of a discrete power law on [low, high]."""
    s = sizes[(sizes >= low) & (sizes <= high)]
    mean_log = np.mean(np.log(s))

    def cost(t):
        return t * mean_log + np.log(zeta(t, low) - zeta(t, high + 1))
    return minimize_scalar(cost, bounds=(1.2, 4.0), method="bounded").x


# Records of the load curve reproduce the actual cascade, final burst included
for _ in range(20):
    x = np.sort(rng.weibull(k, 3000))
    sizes, starts = find_bursts(load_curve(x))
    assert np.array_equal(np.append(sizes, 3000 - starts[-1]), cascade(x))

# Rotation lemma by complete enumeration
cells = 5
for c in itertools.product(range(cells), repeat=cells):
    if sum(c) < cells:
        good = 0
        for r in range(cells):
            partial = np.cumsum(c[r:] + c[:r])
            good += bool(np.all(partial < np.arange(1, cells + 1)))
        assert good == cells - sum(c)

# Burst-size and burst-start probabilities by propagating arrival counts
a_test, length = 0.6, 240
pois = poisson.pmf(np.arange(length), a_test)
alive = np.zeros(length)
alive[0] = 1.0
past = alive.copy()
for j in range(1, 201):
    alive = np.convolve(alive, pois)[:length]
    if j <= 30:
        formula = np.exp((j - 1) * np.log(a_test * j) - a_test * j - gammaln(j + 1))
        assert abs(alive[j - 1] / formula - 1) < 1e-9
    alive[:j] = 0
    past = np.convolve(past, pois)[:length]
    past[j:] = 0
start_prob = past.sum()
assert abs(start_prob - (1 - a_test)) < 1e-9

# Prefactor for three different threshold densities, at a very large size
sig = 0.5
families = {
    "Weibull": (weibull_pdf, weibull_sf, 0.99),
    "uniform": (lambda x: 1.0 + 0 * x, lambda x: 1 - x, 0.9),
    "lognormal": (lambda x: norm.pdf(np.log(x) / sig) / (sig * x),
                  lambda x: norm.sf(np.log(x) / sig), 3.0)}
prefactors = {}
for name, (pdf, sf, right) in families.items():
    crit = brentq(lambda x: x * pdf(x) / sf(x) - 1, 0.05, right)
    slope = (pdf(crit + 1e-5) - pdf(crit - 1e-5)) / 2e-5
    pc = pdf(crit)
    general = crit * pc ** 2 / (np.sqrt(2 * np.pi) * (2 * pc + crit * slope))
    numeric = burst_integral(1e5, pdf, sf, crit)[0] * 1e5 ** 2.5
    assert abs(numeric / general - 1) < 0.015  # next order is about s**(-1/2)
    prefactors[name] = (general, numeric)
assert abs(prefactors["Weibull"][0] / C - 1) < 1e-6

# First correction to the power law, and the sum rule for burnt fuses
big = 1e4
corr_num = burst_integral(big, weibull_pdf, weibull_sf, xc)[0] * big ** 2.5 / C - 1
corr_formula = np.sqrt(np.pi / (2 * big)) / k
assert abs(corr_num - corr_formula) < 3e-4
s_all = np.arange(1, 5001)
law = burst_integral(s_all, weibull_pdf, weibull_sf, xc)
burnt_sum = np.sum(s_all * law) + 2 * C / np.sqrt(5000.5)
assert abs(burnt_sum - (1 - survive_c)) < 1e-4

# Recording only close to failure
a0 = 0.98
x_low = (a0 / k) ** (1 / k)
s_win = np.array([20., 40., 3000., 1e5, 2e5])
win = burst_integral(s_win, weibull_pdf, weibull_sf, xc, x_low)
win_formula = C * s_win ** -2.5 * (1 - np.exp(-s_win * (1 - a0) ** 2 / 2))
assert np.all(abs(win / win_formula - 1) < 0.03)
slope_small = np.log(win[0] / win[1]) / np.log(2)
slope_large = np.log(win[3] / win[4]) / np.log(2)
assert abs(slope_small - 1.5) < 0.03 and abs(slope_large - 2.5) < 0.03

# Large banks: exponent, binned counts, local random walk
n_big, runs = 2_000_000, 12
collected, burnt_fraction, peak = [], [], []
for run in range(runs):
    x = np.sort(rng.weibull(k, n_big))
    load = load_curve(x)
    sizes, starts = find_bursts(load)
    collected.append(sizes)
    burnt_fraction.append(starts[-1] / n_big)
    peak.append(load[starts[-1]] / n_big)
    if run == 0:
        i = np.arange(180_000, 220_000)
        e = (n_big - 1 - i) * (x[i + 1] - x[i]) * k * x[i] ** (k - 1)
        assert abs(e.mean() - 1) < 0.03 and abs(e.var() - 1) < 0.08
        assert abs(np.corrcoef(e[:-1], e[1:])[0, 1]) < 0.03
        rec = starts[(starts >= i[0]) & (starts <= i[-1])]
        a_mean = np.mean(k * x[i] ** k)
        start_fraction = len(rec) / len(i)
        assert abs(start_fraction - (1 - a_mean)) < 0.015
        scaled_gap = np.mean(np.diff(load[rec]) * k * x[rec[:-1]] ** (k - 1))
        assert abs(scaled_gap - 1) < 0.04
collected = np.concatenate(collected)
exponent = fit_exponent(collected)
assert abs(exponent - 2.5) < 0.1
assert abs(np.mean(burnt_fraction) - (1 - survive_c)) < 0.004
assert abs(np.mean(peak) / (xc * survive_c) - 1) < 1e-3
bins = [(1, 1), (2, 3), (4, 7), (8, 15), (16, 31), (32, 63), (64, 127)]


def finite_size(n):
    """Scale of the relative finite-N correction per unit burst size."""
    return (k / (survive_c * n)) ** (2 / 3)


big_ratio = []
for lo, hi in bins:
    expected = runs * n_big * law[lo - 1:hi].sum()
    ratio = np.sum((collected >= lo) & (collected <= hi)) / expected
    # five counting errors plus the finite-N correction
    assert abs(ratio - 1) < 5 / np.sqrt(expected) + 2 * hi * finite_size(n_big)
    big_ratio.append(ratio)

# A threshold floor with a > 1 from the start: collapse at once or after a few failures
x = np.sort(rng.uniform(0.6, 1.0, 100_000))
floor_fraction = find_bursts(load_curve(x))[1][-1] / 100_000
assert floor_fraction < 1e-3

# Spread of conductance: common voltage, unequal currents
spread, spread_runs, unequal = 0.10, 5, []
for _ in range(spread_runs):
    g = 1 + spread * rng.standard_normal(n_big)
    v = rng.weibull(k, n_big) / g
    order = np.argsort(v)
    g = g[order]
    unequal.append(find_bursts(v[order] * np.cumsum(g[::-1])[::-1])[0])
unequal = np.concatenate(unequal)
exponent_spread = fit_exponent(unequal)
assert abs(exponent_spread - 2.5) < 0.12
spread_ratio = (np.sum((unequal >= 8) & (unequal <= 63))
                / (spread_runs * n_big * law[7:63].sum()))

# The example bank, repeated many times, and growth of the largest burst
N, banks = 2000, 2000
bank_sizes, largest, final = [], [], []
for _ in range(banks):
    sizes, starts = find_bursts(load_curve(np.sort(rng.weibull(k, N))))
    bank_sizes.append(sizes)
    largest.append(sizes.max() if len(sizes) else 0)
    final.append(N - starts[-1])
bank_sizes = np.concatenate(bank_sizes)
n_mid = 64 * N
largest_mid = [find_bursts(load_curve(np.sort(rng.weibull(k, n_mid))))[0].max()
               for _ in range(80)]
growth = np.log(np.mean(largest_mid) / np.mean(largest)) / np.log(64)
assert abs(growth - 2 / 3) < 0.1  # sampling noise and small-N corrections

# Example in laboratory units, and sizes of neglected effects
I0 = 10e-3                                   # A, Weibull scale
width, thick, line, pitch = 0.2e-6, 0.05e-6, 10e-6, 10e-6   # m
rho_hot, melt_rise, T_hot = 1.1e-7, 640.0, 850.0            # ohm m, K, K
R_line = rho_hot * line / (width * thick)
I_fail = N * I0 * xc * survive_c
R_bank = R_line / (N * survive_c)
R_bus, R_out, ramp = 1e-3, 1e3, 10e-3        # ohm, ohm, s
bus_drop = R_bus / (2 * R_bank)
leak = R_bank / R_out
kappa_si, wafer = 100.0, 500e-6              # W/(m K), m
heat = I0 ** 2 * R_line
near_rise = heat / (2 * np.pi * kappa_si * pitch)
sum_rise = 2 * near_rise * np.sum(1 / np.arange(1, round(wafer / pitch) + 1))
oxide, diff_ox = 0.2e-6, 8e-7                # m, m^2/s
t_heat = oxide ** 2 / diff_ox
t_gap = I0 * xc / (I_fail / ramp)
D_atom, Z_eff = 1e-12, 10.0                  # m^2/s, effective charge number
J = I0 / (width * thick)
drift = D_atom * Z_eff * const.e * rho_hot * J / (const.k * T_hot)
shift = drift * 0.1 * ramp

print(f"Example: fuses N = {N}, Weibull scale = {I0*1e3:.1f} mA, modulus = {k:.0f}")
print(f"critical current per fuse = {I0*xc*1e3:.3f} mA")
print(f"total failure current, large-N = {I_fail:.3f} A")
print(f"fraction burnt before final burst, large-N = {1-survive_c:.4f}")
print(f"prefactor C = {C:.5f}")
print(f"start probability at a = {a_test}: {start_prob:.6f}")
for name, (gen, num) in prefactors.items():
    print(f"{name}: C formula {gen:.5f}, integral at size 1e5 {num:.5f}")
print(f"correction at size 1e4: integral {corr_num:.5f}, formula {corr_formula:.5f}")
print(f"sum rule: {burnt_sum:.5f} against {1-survive_c:.5f}")
print(f"window from a = {a0}: exponent at sizes 20-40 = {slope_small:.3f}")
print(f"window from a = {a0}: exponent at sizes 1e5-2e5 = {slope_large:.3f}")
print(f"large banks: {runs} of {n_big} fuses, fit range 20-400")
print(f"fitted exponent = {exponent:.3f}")
print(f"simulated burnt fraction = {np.mean(burnt_fraction):.4f}")
print(f"burst-start fraction {start_fraction:.4f}, 1-a = {1-a_mean:.4f}")
print(f"mean record gap times a/x = {scaled_gap:.4f}")
for (lo, hi), ratio in zip(bins, big_ratio):
    print(f"large banks, sizes {lo}-{hi}: simulation/integral = {ratio:.4f}")
print(f"floor case: fraction burnt before collapse = {floor_fraction:.1e}")
print(f"example bank, {banks} repeats; bursts per bank: simulation, integral, power law")
for lo, hi in bins:
    count = np.sum((bank_sizes >= lo) & (bank_sizes <= hi))
    sim = count / banks
    integral = N * law[lo - 1:hi].sum()
    power = N * C * np.sum(np.arange(lo, hi + 1.0) ** -2.5)
    if hi <= 7:
        assert abs(sim / integral - 1) < 5 / np.sqrt(count) + 2 * hi * finite_size(N)
    print(f"  sizes {lo}-{hi}: {sim:.4f}, {integral:.4f}, {power:.4f}")
print(f"mean largest stable burst = {np.mean(largest):.1f} fuses")
print(f"mean final burst = {np.mean(final):.1f} fuses")
print(f"N^(2/3) = {N**(2/3):.1f}; growth exponent of largest burst = {growth:.3f}")
print(f"conductance spread {spread*100:.0f} %: exponent = {exponent_spread:.3f}")
print(f"  its count of sizes 8-63 / equal-fuse integral = {spread_ratio:.3f}")
print(f"line {width*1e9:.0f} nm x {thick*1e9:.0f} nm x {line*1e6:.0f} um, pitch {pitch*1e6:.0f} um")
print(f"hot resistivity {rho_hot*1e8:.1f} uohm cm, line resistance {R_line:.1f} ohm")
print(f"bank resistance near failure if intact lines had the hot resistivity = {R_bank*1e3:.2f} mohm")
print(f"busbar {R_bus*1e3:.1f} mohm, one bar, end-fed, lines at hot resistivity: relative voltage drop = {bus_drop*100:.2f} %")
print(f"source output {R_out:.0f} ohm: leakage/bank current, lines at hot resistivity = {leak:.1e}")
print(f"silicon {kappa_si:.0f} W/(m K), wafer {wafer*1e6:.0f} um, heat per line at Weibull-scale current and hot resistivity {heat*1e3:.1f} mW")
print(f"nearest-neighbour heating {near_rise:.2f} K, all neighbours {sum_rise:.1f} K")
print(f"  temperature rise to melting, rough = {melt_rise:.0f} K")
print(f"oxide {oxide*1e9:.0f} nm, diffusivity {diff_ox*1e4:.1e} cm2/s: delay {t_heat*1e9:.0f} ns")
print(f"ramp {ramp*1e3:.0f} ms: mean time between bursts near failure {t_gap*1e6:.2f} us")
print(f"  largest burst, one fuse after another = {np.mean(largest)*t_heat*1e6:.2f} us")
print(f"atom diffusivity {D_atom*1e4:.0e} cm2/s, charge number {Z_eff:.0f}, {T_hot:.0f} K")
print(f"current density at Weibull-scale current {J*1e-4:.1e} A/cm2, drift at this density over a tenth of the ramp {shift*1e9:.1f} nm")
print("all tests passed")
```

It prints:

```
Example: fuses N = 2000, Weibull scale = 10.0 mA, modulus = 4
critical current per fuse = 7.071 mA
total failure current, large-N = 11.014 A
fraction burnt before final burst, large-N = 0.2212
prefactor C = 0.07767
start probability at a = 0.6: 0.400000
Weibull: C formula 0.07767, integral at size 1e5 0.07775
uniform: C formula 0.09974, integral at size 1e5 0.10013
lognormal: C formula 0.13673, integral at size 1e5 0.13674
correction at size 1e4: integral 0.00311, formula 0.00313
sum rule: 0.22119 against 0.22120
window from a = 0.98: exponent at sizes 20-40 = 1.500
window from a = 0.98: exponent at sizes 1e5-2e5 = 2.500
large banks: 12 of 2000000 fuses, fit range 20-400
fitted exponent = 2.497
simulated burnt fraction = 0.2203
burst-start fraction 0.5852, 1-a = 0.5790
mean record gap times a/x = 0.9917
large banks, sizes 1-1: simulation/integral = 0.9993
large banks, sizes 2-3: simulation/integral = 1.0008
large banks, sizes 4-7: simulation/integral = 0.9974
large banks, sizes 8-15: simulation/integral = 0.9991
large banks, sizes 16-31: simulation/integral = 0.9978
large banks, sizes 32-63: simulation/integral = 1.0234
large banks, sizes 64-127: simulation/integral = 1.0070
floor case: fraction burnt before collapse = 0.0e+00
example bank, 2000 repeats; bursts per bank: simulation, integral, power law
  sizes 1-1: 174.7445, 171.6815, 155.3483
  sizes 2-3: 43.2475, 41.7038, 37.4276
  sizes 4-7: 12.3955, 11.6436, 10.5936
  sizes 8-15: 4.1075, 3.5932, 3.3323
  sizes 16-31: 1.3960, 1.1761, 1.1103
  sizes 32-63: 0.5070, 0.3977, 0.3810
  sizes 64-127: 0.1245, 0.1370, 0.1327
mean largest stable burst = 38.3 fuses
mean final burst = 1560.7 fuses
N^(2/3) = 158.7; growth exponent of largest burst = 0.669
conductance spread 10 %: exponent = 2.498
  its count of sizes 8-63 / equal-fuse integral = 0.995
line 200 nm x 50 nm x 10 um, pitch 10 um
hot resistivity 11.0 uohm cm, line resistance 110.0 ohm
bank resistance near failure if intact lines had the hot resistivity = 70.62 mohm
busbar 1.0 mohm, one bar, end-fed, lines at hot resistivity: relative voltage drop = 0.71 %
source output 1000 ohm: leakage/bank current, lines at hot resistivity = 7.1e-05
silicon 100 W/(m K), wafer 500 um, heat per line at Weibull-scale current and hot resistivity 11.0 mW
nearest-neighbour heating 1.75 K, all neighbours 15.8 K
  temperature rise to melting, rough = 640 K
oxide 200 nm, diffusivity 8.0e-03 cm2/s: delay 50 ns
ramp 10 ms: mean time between bursts near failure 6.42 us
  largest burst, one fuse after another = 1.91 us
atom diffusivity 1e-08 cm2/s, charge number 10, 850 K
current density at Weibull-scale current 1.0e+08 A/cm2, drift at this density over a tenth of the ramp 15.0 nm
all tests passed
```
